# Field Penetration Through a Grounded Two-Dimensional Electron Layer: test program

```python
"""
Result under test: a front gate induces charge on a back electrode THROUGH a
grounded two-dimensional electron layer, because the layer has finite Cq:
    d(sigma_back)/d(V_front) = -C1*C2/(C1 + C2 + Cq)
    field change below / field change above the layer = C2/(C2 + Cq)
C1, C2: geometric capacitances per area, layer to front gate / back electrode.
Cq = e^2 dn/dmu: quantum capacitance; n: electron density; mu: chemical
potential relative to the local electrostatic energy.
Internal units: nm, eV, V, and elementary charge (so e = 1).
The numerical side solves Poisson's equation on a grid together with the
condition that the layer's electrochemical potential is zero (ground).
"""
import numpy as np
from scipy import constants as const
from scipy import integrate, linalg, optimize, special

EPS0 = const.epsilon_0 / const.e * 1e-9
KINETIC0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
KB = const.k / const.e
HBAR_EVS = const.hbar / const.e
MICRO = const.e * 1e14 * 1e6       # e/nm^2 to uC/cm^2, e/(V nm^2) to uF/cm^2

# Rough typical parameters of a GaAs channel with AlGaAs barriers
mass = 0.067
eps_r = 12.5
d_front, d_back, width = 30.0, 50.0, 10.0
density = 6e11 * 1e-14
temperature = 77.0
gate_step = 0.010
band_offset, barrier_mass, band_gap = 0.30, 0.09, 1.5
electrode_doping = 2e18 * 1e-21

eps = eps_r * EPS0
kT = KB * temperature
c1, c2 = eps / d_front, eps / d_back
h = 0.05
z = np.linspace(-d_front, d_back, int(round((d_front + d_back) / h)) + 1)
centre = int(round(d_front / h))


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def dos_of(m):
    return m / (2 * np.pi * KINETIC0)


def zeta(n, kt, dos):
    """Fermi level above the subband bottom at density n."""
    x = n / (dos * kt)
    return kt * (x + np.log(-np.expm1(-x)))


def cq_of(n, kt, dos):
    return dos * -np.expm1(-n / (dos * kt))


def back_slope(cq):
    return -c1 * c2 / (c1 + c2 + cq)


def fraction(cq):
    return c2 / (c2 + cq)


def poisson(v_front, v_back, electrons):
    """Potential for a volume density of electrons (negative = donors)."""
    rhs = h**2 * electrons[1:-1] / eps
    rhs[0] -= v_front
    rhs[-1] -= v_back
    bands = np.ones((3, len(rhs)))
    bands[1] = -2.0
    inner = linalg.solve_banded((1, 1), bands, rhs)
    return np.concatenate(([v_front], inner, [v_back]))


def sheet_basis(energy):
    """All electrons on one grid plane: an ideally thin layer."""
    state = np.zeros((len(z), 1))
    state[centre, 0] = 1 / np.sqrt(h)
    return np.array([energy]), state


def well_basis(w, count, m=mass):
    """Lowest states of a hard-wall well centred on the layer plane."""
    j = np.arange(1, count + 1)
    inside = np.abs(z) < w / 2 - h / 4
    states = np.sqrt(2 / w) * np.sin(np.outer(z + w / 2, j * np.pi / w))
    return KINETIC0 / m * (j * np.pi / w)**2, states * inside[:, None]


def solve_device(vf, vb, basis, kt=kT, dos=None, mu_extra=None, donors=None):
    """Return charges on front and back electrodes, density, subband levels."""
    dos = dos_of(mass) if dos is None else dos
    levels, states = basis
    fixed = np.zeros(len(z)) if donors is None else donors
    phi_ext = poisson(vf, vb, -fixed)
    coeff = np.zeros(len(levels))
    coeff[0] = 1.0
    n_old = -1.0
    for _ in range(100):
        profile = (states @ coeff)**2
        phi_unit = poisson(0.0, 0.0, profile)
        kinetic = np.sum(coeff**2 * levels)
        ext = h * np.sum(profile * phi_ext)
        unit = h * np.sum(profile * phi_unit)

        def imbalance(u):
            n = np.exp(u)
            extra = mu_extra(n) if mu_extra else 0.0
            return kinetic + zeta(n, kt, dos) + extra - ext - n * unit

        n = np.exp(optimize.brentq(imbalance, -100.0, np.log(0.2),
                                   xtol=1e-13, rtol=1e-14))
        phi = phi_ext + n * phi_unit
        ham = np.diag(levels) - h * states.T @ (phi[:, None] * states)
        energies, vectors = np.linalg.eigh(ham)
        if len(levels) == 1 or abs(n - n_old) < 1e-10 * n:
            break
        n_old, coeff = n, vectors[:, 0]
    else:
        raise RuntimeError("self-consistency not reached")
    return (eps * (phi[0] - phi[1]) / h, eps * (phi[-1] - phi[-2]) / h,
            n, energies)


def balanced_bias(n, mu_total):
    """Voltages that put half of the balancing charge on each electrode."""
    return mu_total + n / (2 * c1), mu_total + n / (2 * c2)


def measured(vf, vb, basis, **options):
    """Numerical back slope, penetrating fraction and density."""
    dv = 0.001
    hi = solve_device(vf + dv, vb, basis, **options)
    lo = solve_device(vf - dv, vb, basis, **options)
    mid = solve_device(vf, vb, basis, **options)
    return ((hi[1] - lo[1]) / (2 * dv), -(hi[1] - lo[1]) / (hi[0] - lo[0]),
            mid[2])


# Density of states by counting plane waves in a periodic square
dos = dos_of(mass)
box, radius = 1000.0, 300
i = np.arange(-radius, radius + 1)
count = np.sum(i[:, None]**2 + i[None, :]**2 <= radius**2)
top = KINETIC0 / mass * (2 * np.pi * radius / box)**2
assert close(2 * count / (box**2 * top), dos, 2e-3)


# Density and quantum capacitance from the Fermi integral
def fermi_density(level):
    return dos * integrate.quad(lambda en: special.expit((level - en) / kT),
                                0, max(level, 0) + 45 * kT,
                                epsabs=1e-13, epsrel=1e-11, limit=200)[0]


fermi = zeta(density, kT, dos)
assert close(fermi_density(fermi), density, 1e-8)
numeric_cq = (fermi_density(fermi + 1e-4) - fermi_density(fermi - 1e-4)) / 2e-4
cq = cq_of(density, kT, dos)
assert close(numeric_cq, cq, 1e-4)

# Ideal thin layer: response from the grid against the capacitance formula
e_ground = KINETIC0 / mass * (np.pi / width)**2
sheet = sheet_basis(e_ground)
for factor in (0.1, 1.0, 10.0, 1000.0):
    g = factor * dos
    bias = balanced_bias(density, e_ground + zeta(density, kT, g))
    slope, frac, n_found = measured(*bias, sheet, dos=g)
    cq_case = cq_of(density, kT, g)
    assert close(n_found, density, 1e-7)
    assert close(slope, back_slope(cq_case), 2e-4)
    assert close(frac, fraction(cq_case), 2e-4)
vf, vb = balanced_bias(density, e_ground + fermi)
grid_slope, grid_fraction, _ = measured(vf, vb, sheet)

# Empty layer: only the series capacitance of the two barriers remains
empty_slope, empty_fraction, n_empty = measured(vf - 0.4, vb - 0.4, sheet)
assert n_empty < 1e-8 * density
assert close(empty_slope, -c1 * c2 / (c1 + c2), 1e-5)
assert close(empty_fraction, 1.0, 1e-5)

# Fixed donors in the front barrier act only through the changed density
donors = np.zeros(len(z))
donors[centre // 2] = 1e-3 / h
slope, frac, n_donor = measured(vf, vb, sheet, donors=donors)
assert n_donor > 1.02 * density
assert close(slope, back_slope(cq_of(n_donor, kT, dos)), 2e-4)

# Finite steps: back charge records the change of chemical potential
start = solve_device(vf, vb, sheet)
for step in (gate_step, 0.1):
    end = solve_device(vf + step, vb, sheet)
    d_mu = zeta(end[2], kT, dos) - zeta(start[2], kT, dos)
    assert close(end[1] - start[1], -c2 * d_mu, 1e-5)
end = solve_device(vf + gate_step, vb, sheet)
step_back, step_front = end[1] - start[1], end[0] - start[0]
step_phi = gate_step * c1 / (c1 + c2 + cq)
assert close(step_back, back_slope(cq) * gate_step, 5e-3)

# Finite thickness, frozen profile (one state), then relaxed (many states)
mean_sep = width * (1 / 3 - 5 / (4 * np.pi**2))
levels, states = well_basis(width, 1)
inside = np.abs(z) <= width / 2 + h / 4
zi, prof = z[inside], states[inside, 0]**2
separation = np.abs(zi[:, None] - zi[None, :])
assert close(h**2 * prof @ separation @ prof, mean_sep, 1e-3)


def thickness_case(w):
    sep = w * (1 / 3 - 5 / (4 * np.pi**2))
    ground = KINETIC0 / mass * (np.pi / w)**2
    bias_w = balanced_bias(density, ground + fermi - density * sep / (2 * eps))
    cq_w = 1 / (1 / cq - sep / (2 * eps))
    frozen = measured(*bias_w, well_basis(w, 1))
    relaxed = measured(*bias_w, well_basis(w, 12))
    assert close(frozen[2], density, 1e-3)
    assert close(frozen[0], back_slope(cq_w), 2e-3)
    assert close(frozen[1], fraction(cq_w), 2e-3)
    assert close(relaxed[2], density, 0.03)
    return cq_w, frozen, relaxed, bias_w


cq_thick, frozen, relaxed, bias_thick = thickness_case(width)
_, frozen_half, relaxed_half, _ = thickness_case(width / 2)
shrink = (relaxed[0] - frozen[0]) / (relaxed_half[0] - frozen_half[0])
assert 10 < shrink < 22       # relaxation grows roughly as width^4
subbands = solve_device(*bias_thick, well_basis(width, 12))[3]


# Zero-temperature exchange: thin-layer formula against the exchange hole
def mu_exchange(n):
    return -np.sqrt(2 * np.pi * n) / (2 * np.pi**2 * eps)


hole = integrate.quad(lambda x: (2 * special.j1(x) / x)**2, 1e-9, 200,
                      limit=1000)[0]


def exchange_energy(n):
    return -n**2 * hole / (8 * eps * np.sqrt(2 * np.pi * n))


dn = 1e-3 * density
numeric_mu = (exchange_energy(density + dn)
              - exchange_energy(density - dn)) / (2 * dn)
assert close(numeric_mu, mu_exchange(density), 1e-4)

# Exchange in the finite well: Coulomb interaction reduced by a form factor
nodes, weights = np.polynomial.legendre.leggauss(40)
angle, weights = (nodes + 1) * np.pi / 4, weights * np.pi / 4


def mu_exchange_well(n, thin=False):
    kf = np.sqrt(2 * np.pi * n)
    q = 2 * kf * np.cos(angle)
    form = np.array([1.0 if thin else h**2 * prof @ np.exp(-qq * separation)
                     @ prof for qq in q])
    total = np.sum(weights * 4 * kf * angle * np.sin(angle) * form)
    return -total / (8 * np.pi**2 * eps)


assert close(mu_exchange_well(density, thin=True), numeric_mu, 1e-4)
slope_x = (mu_exchange_well(density + dn)
           - mu_exchange_well(density - dn)) / (2 * dn)
inverse_all = 1 / cq - mean_sep / (2 * eps) + slope_x
fraction_all = c2 * inverse_all / (1 + c2 * inverse_all)
slope_all = -c1 * c2 * inverse_all / (1 + (c1 + c2) * inverse_all)

# Negative compressibility: dilute cold thin layer with exchange and equal
# spin populations. In this exchange-only model full spin polarization has
# lower energy here, and the negative response is then much weaker.
n_low, kt_low = 3e10 * 1e-14, KB * 1.0
mu_low = e_ground + zeta(n_low, kt_low, dos) + mu_exchange(n_low)
inverse_low = 1 / cq_of(n_low, kt_low, dos) + mu_exchange(n_low) / (2 * n_low)
low = measured(*balanced_bias(n_low, mu_low), sheet, kt=kt_low,
               mu_extra=mu_exchange)
assert inverse_low < 0 and inverse_low + 1 / (c1 + c2) > 0
assert close(low[2], n_low, 1e-6)
assert low[0] > 0 and low[1] < 0
assert close(low[0], back_slope(1 / inverse_low), 5e-3)
assert close(low[1], fraction(1 / inverse_low), 5e-3)

# Sizes of other neglected effects
kT_room = KB * 300.0
cq_room = cq_of(density, kT_room, dos)
mass_factor = 1 + 2 * (e_ground + fermi) / band_gap
kf3 = (3 * np.pi**2 * electrode_doping)**(1 / 3)
dos3 = 1.5 * electrode_doping / (KINETIC0 / mass * kf3**2)
screen_length = np.sqrt(eps / dos3)
c2_doped = eps / (d_back + screen_length)
field = density / (2 * eps)
barrier = band_offset - e_ground - fermi
barrier_room = band_offset - e_ground - zeta(density, kT_room, dos)


def tunnel_exponent(distance):
    s = np.linspace(0, distance, 20001)
    kappa = np.sqrt(np.maximum(barrier - field * s, 0)
                    * barrier_mass / KINETIC0)
    return 2 * np.sum((kappa[1:] + kappa[:-1]) / 2) * (s[1] - s[0])


# Tunnelling is taken over the full distance from gate to layer centre. The
# well leaves a shorter barrier, which raises direct tunnelling over a
# hundredfold. Escape from the second subband is also left out, so the leaked
# charge is underestimated.
attempt = KINETIC0 / mass * np.pi / width**2 / HBAR_EVS
exponent = tunnel_exponent(d_front)
j_tunnel = density * const.e * 1e14 * attempt * np.exp(-exponent)
richardson = (const.e * barrier_mass * const.m_e * const.k**2
              / (2 * np.pi**2 * const.hbar**3) * 1e-4)
j_therm = richardson * temperature**2 * np.exp(-barrier / kT)
j_room = richardson * 300.0**2 * np.exp(-barrier_room / kT_room)
leaked = (j_tunnel + j_therm) * 1e-3 * 1e6


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Effective mass", mass, "m_e")
show("Relative permittivity", eps_r)
show("Front distance", d_front, "nm")
show("Back distance", d_back, "nm")
show("Effective well width", width, "nm")
show("Electron density", density * 1e14, "cm^-2")
show("Temperature", temperature, "K")
show("Front-gate step", gate_step * 1e3, "mV")
show("Density of states", dos * 1e14, "eV^-1 cm^-2")
show("Ground subband energy", e_ground * 1e3, "meV")
show("Fermi level above subband", fermi * 1e3, "meV")
show("C1", c1 * MICRO, "uF/cm2")
show("C2", c2 * MICRO, "uF/cm2")
show("Cq, thin layer", cq * MICRO, "uF/cm2")
show("Back slope, formula", back_slope(cq) * MICRO, "uF/cm2")
show("Back slope, grid", grid_slope * MICRO, "uF/cm2")
show("Penetration, formula", 100 * fraction(cq), "%")
show("Penetration, grid", 100 * grid_fraction, "%")
show("Layer potential change, linear", step_phi * 1e3, "mV")
show("Back charge for step, linear", back_slope(cq) * gate_step * MICRO,
     "uC/cm2")
show("Back charge for step, grid", step_back * MICRO, "uC/cm2")
show("Back charge for step, grid", step_back * 1e14, "e/cm2")
show("Front charge for step, grid", step_front * MICRO, "uC/cm2")
show("Back slope, empty layer, grid", empty_slope * MICRO, "uF/cm2")
show("Mean separation L", mean_sep, "nm")
show("Thickness term / (1/Cq)", -mean_sep / (2 * eps) * cq)
show("Zero-temperature exchange term / (1/Cq)", slope_x * cq)
show("Penetration, frozen thickness", 100 * fraction(cq_thick), "%")
show("Penetration, relaxed well", 100 * relaxed[1], "%")
show("Relaxation ratio, 10 nm / 5 nm well", shrink)
show("Penetration, thickness + exchange", 100 * fraction_all, "%")
show("Back slope, thickness + exchange", slope_all * MICRO, "uF/cm2")
show("Dilute test density (1 K, exchange)", n_low * 1e14, "cm^-2")
show("Dilute penetration, thin layer, equal spins", 100 * low[1], "%")
show("Thin-layer penetration at 300 K", 100 * fraction(cq_room), "%")
show("Nonparabolic mass factor", mass_factor)
show("Second subband above Fermi level", subbands[1] * 1e3, "meV")
show("Back-electrode doping", electrode_doping * 1e21, "cm^-3")
show("Doped-electrode screening length", screen_length, "nm")
show("Thin-layer penetration, doped back", 100 * c2_doped / (c2_doped + cq),
     "%")
show("Barrier field", field * 10, "MV/cm")
show("Assumed band offset", band_offset, "eV")
show("Assumed barrier mass", barrier_mass, "m_e")
show("Assumed band gap", band_gap, "eV")
show("Barrier above Fermi level", barrier, "eV")
show("Front tunnelling exponent, gate to layer centre", exponent)
show("Front tunnelling current, underestimate", j_tunnel, "A/cm2", 2)
show("Thermionic current at 77 K", j_therm, "A/cm2", 2)
show("Thermionic current at 300 K", j_room, "A/cm2", 2)
show("Charge leaked in 1 ms at 77 K, underestimate", leaked, "uC/cm2", 2)
print("all tests passed")
```

Running it gives:

```
Effective mass: 0.067 m_e
Relative permittivity: 12.5
Front distance: 30 nm
Back distance: 50 nm
Effective well width: 10 nm
Electron density: 6e+11 cm^-2
Temperature: 77 K
Front-gate step: 10 mV
Density of states: 2.799e+13 eV^-1 cm^-2
Ground subband energy: 56.12 meV
Fermi level above subband: 21.17 meV
C1: 0.3689 uF/cm2
C2: 0.2214 uF/cm2
Cq, thin layer: 4.307 uF/cm2
Back slope, formula: -0.01668 uF/cm2
Back slope, grid: -0.01668 uF/cm2
Penetration, formula: 4.888 %
Penetration, grid: 4.888 %
Layer potential change, linear: 0.7533 mV
Back charge for step, linear: -0.0001668 uC/cm2
Back charge for step, grid: -0.0001664 uC/cm2
Back charge for step, grid: -1.039e+09 e/cm2
Front charge for step, grid: 0.003412 uC/cm2
Back slope, empty layer, grid: -0.1383 uF/cm2
Mean separation L: 2.067 nm
Thickness term / (1/Cq): -0.4021
Zero-temperature exchange term / (1/Cq): -0.1893
Penetration, frozen thickness: 2.981 %
Penetration, relaxed well: 3.122 %
Relaxation ratio, 10 nm / 5 nm well: 15.54
Penetration, thickness + exchange: 2.056 %
Back slope, thickness + exchange: -0.007335 uF/cm2
Dilute test density (1 K, exchange): 3e+10 cm^-2
Dilute penetration, thin layer, equal spins: -2.462 %
Thin-layer penetration at 300 K: 8.053 %
Nonparabolic mass factor: 1.103
Second subband above Fermi level: 144.5 meV
Back-electrode doping: 2e+18 cm^-3
Doped-electrode screening length: 4.46 nm
Thin-layer penetration, doped back: 4.506 %
Barrier field: 0.04343 MV/cm
Assumed band offset: 0.3 eV
Assumed barrier mass: 0.09 m_e
Assumed band gap: 1.5 eV
Barrier above Fermi level: 0.2227 eV
Front tunnelling exponent, gate to layer centre: 36.34
Front tunnelling current, underestimate: 4.3e-10 A/cm2
Thermionic current at 77 K: 1.7e-10 A/cm2
Thermionic current at 300 K: 1e+02 A/cm2
Charge leaked in 1 ms at 77 K, underestimate: 6e-07 uC/cm2
all tests passed
```
